# Hydrogen Population in an Open B-H-B Bridge: a program that tests the result

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
# Open B-H-B bridge: boron hybrids b1, b2 and hydrogen 1s orbital h.
# Site energies: boron 0, hydrogen delta. Each B-H matrix element: -t.
# Result under test, for two electrons in the lowest orbital:
#     n_H = 1 - delta / sqrt(delta^2 + 8 t^2)
# The example takes delta and t from an RHF/STO-3G Fock matrix of diborane.
import numpy as np
from scipy import constants
from scipy.linalg import sqrtm
from pyscf import gto, scf, ao2mo


def bridge_matrix(delta, t_left, t_right, t_boron=0.0):
    return np.array([[0.0, -t_left, -t_boron],
                     [-t_left, delta, -t_right],
                     [-t_boron, -t_right, 0.0]])


def diagonalized_population(matrix):
    vectors = np.linalg.eigh(matrix)[1]
    return 2 * vectors[1, 0]**2


def population(delta, t):
    return 1 - delta / np.sqrt(delta**2 + 8 * t**2)


# Closed formulas against numerical diagonalization
for delta in (-7.0, -2.0, 0.0, 0.6, 5.0):
    for t in (-1.3, 0.4, 2.5):
        matrix = bridge_matrix(delta, t, t)
        levels, vectors = np.linalg.eigh(matrix)
        root = np.sqrt(delta**2 + 8 * t**2)
        assert np.allclose(levels, [(delta - root)/2, 0, (delta + root)/2],
                           atol=1e-12)
        n = diagonalized_population(matrix)
        assert abs(n - population(delta, t)) < 1e-12
        assert abs(2 * vectors[0, 0]**2 - (1 - n/2)) < 1e-12
        # The middle orbital holds added electrons but no hydrogen weight
        assert abs(vectors[1, 1]) < 1e-12
        step = 1e-4
        e_plus = 2*np.linalg.eigvalsh(bridge_matrix(delta+step, t, t))[0]
        e_minus = 2*np.linalg.eigvalsh(bridge_matrix(delta-step, t, t))[0]
        assert abs((e_plus - e_minus)/(2*step) - population(delta, t)) < 1e-6
        t_other = 0.7 * t
        n_unequal = diagonalized_population(bridge_matrix(delta, t, t_other))
        expected = 1 - delta/np.sqrt(delta**2 + 4*(t**2 + t_other**2))
        assert abs(n_unequal - expected) < 1e-12
        n_closed = diagonalized_population(bridge_matrix(delta, t, t, 0.3))
        assert abs(n_closed - population(delta + 0.3, t)) < 1e-12

# Limits and inversion, judged by diagonalization
n_small = diagonalized_population(bridge_matrix(0.01, 1, 1))
assert abs((1 - n_small) / (0.01/(2*np.sqrt(2))) - 1) < 1e-4
n_high = diagonalized_population(bridge_matrix(30, 1, 1))
n_low = diagonalized_population(bridge_matrix(-30, 1, 1))
assert abs(n_high / (4/30**2) - 1) < 0.01
assert abs((2 - n_low) / (4/30**2) - 1) < 0.01
for target in (0.3, 1.0, 1.6):
    offset = 2*np.sqrt(2)*(1-target)/np.sqrt(target*(2-target))
    found = diagonalized_population(bridge_matrix(offset, 1, 1))
    assert abs(found - target) < 1e-12

# Diborane at a rounded geometry, lengths in angstrom
bb_length, bridge_length, terminal_length = 1.77, 1.33, 1.19
terminal_angle = 122.0
half = bb_length / 2
height = np.sqrt(bridge_length**2 - half**2)
half_angle = np.radians(terminal_angle / 2)
reach = half + terminal_length*np.cos(half_angle)
side = terminal_length*np.sin(half_angle)
atoms = [('B', (-half, 0, 0)), ('B', (half, 0, 0)),
         ('H', (0, 0, height)), ('H', (0, 0, -height))]
atoms += [('H', (sx*reach, sy*side, 0)) for sx in (-1, 1) for sy in (-1, 1)]
mol = gto.M(atom=atoms, basis='sto-3g', unit='Angstrom', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged

hartree_ev = constants.physical_constants['Hartree energy in eV'][0]
overlap = mol.intor('int1e_ovlp')
s_half = np.real(sqrtm(overlap))
s_inverse_half = np.linalg.inv(s_half)
density = mf.make_rdm1()
density_orth = s_half @ density @ s_half
fock_orth = s_inverse_half @ mf.get_fock() @ s_inverse_half

# Ideal sp3 hybrids, pointing within 7 degrees of the upper bridge hydrogen
index = {(lab[0], lab[2] + lab[3]): i
         for i, lab in enumerate(mol.ao_labels(fmt=None))}
orbitals = np.zeros((mol.nao, 3))
for column, atom, inward in ((0, 0, 1), (2, 1, -1)):
    orbitals[index[(atom, '2s')], column] = 0.5
    orbitals[index[(atom, '2px')], column] = inward * 0.5
    orbitals[index[(atom, '2pz')], column] = np.sqrt(0.5)
h_index = index[(2, '1s')]
orbitals[h_index, 1] = 1.0
assert np.allclose(orbitals.T @ orbitals, np.eye(3), atol=1e-12)

block = orbitals.T @ fock_orth @ orbitals * hartree_ev
assert abs(block[0, 0] - block[2, 2]) < 1e-4
assert abs(block[0, 1] - block[2, 1]) < 1e-4
delta_ev = block[1, 1] - block[0, 0]
t_ev = -block[0, 1]
t_boron_ev = -block[0, 2]
assert t_ev > 0
root_ev = np.sqrt(delta_ev**2 + 8*t_ev**2)
n_model = population(delta_ev, t_ev)
n_direct = population(delta_ev + t_boron_ev, t_ev)
direct_matrix = bridge_matrix(delta_ev, t_ev, t_ev, t_boron_ev)
assert abs(diagonalized_population(direct_matrix) - n_direct) < 1e-10
n_imbalance = diagonalized_population(
    bridge_matrix(delta_ev, 1.1*t_ev, 0.9*t_ev))

# Full-molecule populations
n_lowdin = density_orth[h_index, h_index]
n_mulliken = (density @ overlap)[h_index, h_index]
three_orbital_density = orbitals.T @ density_orth @ orbitals
electrons_in_three = np.trace(three_orbital_density)
assert abs(np.trace(density_orth) - mol.nelectron) < 1e-8

# Two correlated electrons in the same three orbitals
coefficients = s_inverse_half @ orbitals
repulsion = ao2mo.kernel(mol, coefficients, compact=False).reshape(3, 3, 3, 3)
model = bridge_matrix(delta_ev, t_ev, t_ev) / hartree_ev
vectors = np.linalg.eigh(model)[1]
bonding, antibonding = vectors[:, 0], vectors[:, 2]
model_density = 2*np.outer(bonding, bonding)
coulomb = np.einsum('ijkl,kl->ij', repulsion, model_density)
exchange = np.einsum('ikjl,kl->ij', repulsion, model_density)
bare = model - coulomb + exchange/2
identity = np.eye(3)
pair_matrix = (np.kron(bare, identity) + np.kron(identity, bare)
               + repulsion.transpose(0, 2, 1, 3).reshape(9, 9))
pair_reference = np.kron(bonding, bonding)
# The mean-field pair must not couple to single excitations
assert abs(np.kron(bonding, antibonding) @ pair_matrix @ pair_reference) < 1e-8
pair_state = np.linalg.eigh(pair_matrix)[1][:, 0]
amplitudes = pair_state.reshape(3, 3)
assert np.allclose(amplitudes, amplitudes.T, atol=1e-6)
n_correlated = 2*np.sum(amplitudes[1]**2)
reference_weight = (pair_state @ pair_reference)**2

temperature = 600.0
thermal_ev = constants.k*temperature/constants.e
gap_ev = (root_ev - delta_ev)/2

print('Hydrogen population at chosen ratios delta/t:')
for ratio in (-4, -2, -1, 0, 1, 2, 4):
    print(f'  delta/t = {ratio:2d}: n_H = {population(ratio, 1):.4f} electrons')
print('Diborane, RHF/STO-3G, fixed rounded geometry:')
print(f'B-B distance: {bb_length:.2f} angstrom')
print(f'B-H bridge distance: {bridge_length:.2f} angstrom')
print(f'B-H terminal distance: {terminal_length:.2f} angstrom')
print(f'Terminal H-B-H angle: {terminal_angle:.0f} degrees')
print(f'Total energy: {mf.e_tot:.6f} hartree')
print(f'Boron hybrid site energy: {block[0, 0]:.3f} eV')
print(f'Hydrogen site energy: {block[1, 1]:.3f} eV')
print(f'Offset delta: {delta_ev:.3f} eV')
print(f'B-H hopping t: {t_ev:.3f} eV')
print(f'Ratio delta/t: {delta_ev/t_ev:.4f}')
print(f'Root sqrt(delta^2+8t^2): {root_ev:.3f} eV')
print(f'Bonding level relative to boron: {(delta_ev-root_ev)/2:.3f} eV')
print(f'Antibonding level relative to boron: {(delta_ev+root_ev)/2:.3f} eV')
print(f'Model hydrogen population: {n_model:.4f} electrons')
print(f'Model population per boron hybrid: {1-n_model/2:.4f} electrons')
print(f'Model hydrogen charge: {1-n_model:.4f} e')
print('Effects outside the open model:')
print(f'Direct B-B hopping t_prime: {t_boron_ev:.3f} eV')
print(f'n_H with direct B-B hopping: {n_direct:.4f} electrons')
print(f'n_H with 10 percent hopping imbalance: {n_imbalance:.4f} electrons')
print(f'n_H with pair correlation: {n_correlated:.4f} electrons')
print(f'Weight of mean-field pair: {reference_weight:.4f}')
print(f'Full-molecule Lowdin n_H: {n_lowdin:.4f} electrons')
print(f'Full-molecule Mulliken n_H: {n_mulliken:.4f} electrons')
print(f'Full-molecule count in three orbitals: {electrons_in_three:.4f} electrons')
print(f'Process temperature: {temperature:.0f} K')
print(f'Thermal energy kT: {thermal_ev:.4f} eV')
print(f'Gap to nonbonding orbital: {gap_ev:.3f} eV')
print(f'Gap divided by kT: {gap_ev/thermal_ev:.0f}')
print('verified')
```

Output:

```
Hydrogen population at chosen ratios delta/t:
  delta/t = -4: n_H = 1.8165 electrons
  delta/t = -2: n_H = 1.5774 electrons
  delta/t = -1: n_H = 1.3333 electrons
  delta/t =  0: n_H = 1.0000 electrons
  delta/t =  1: n_H = 0.6667 electrons
  delta/t =  2: n_H = 0.4226 electrons
  delta/t =  4: n_H = 0.1835 electrons
Diborane, RHF/STO-3G, fixed rounded geometry:
B-B distance: 1.77 angstrom
B-H bridge distance: 1.33 angstrom
B-H terminal distance: 1.19 angstrom
Terminal H-B-H angle: 122 degrees
Total energy: -52.162205 hartree
Boron hybrid site energy: 3.644 eV
Hydrogen site energy: 0.795 eV
Offset delta: -2.850 eV
B-H hopping t: 12.612 eV
Ratio delta/t: -0.2260
Root sqrt(delta^2+8t^2): 35.785 eV
Bonding level relative to boron: -19.317 eV
Antibonding level relative to boron: 16.468 eV
Model hydrogen population: 1.0796 electrons
Model population per boron hybrid: 0.4602 electrons
Model hydrogen charge: -0.0796 e
Effects outside the open model:
Direct B-B hopping t_prime: 6.000 eV
n_H with direct B-B hopping: 0.9120 electrons
n_H with 10 percent hopping imbalance: 1.0792 electrons
n_H with pair correlation: 1.0466 electrons
Weight of mean-field pair: 0.9828
Full-molecule Lowdin n_H: 0.9534 electrons
Full-molecule Mulliken n_H: 1.0058 electrons
Full-molecule count in three orbitals: 2.0324 electrons
Process temperature: 600 K
Thermal energy kT: 0.0517 eV
Gap to nonbonding orbital: 19.317 eV
Gap divided by kT: 374
verified
```
